**Pressure shift and barocaloric entropy of a model iron(II) spin crossover**

In the mean-field regular-solution model $G-G_{LS}=y\,\Delta G+Wy(1-y)+RT[y\ln y+(1-y)\ln(1-y)]$, with high-spin fraction $y$, cooperativity $W$ and high-spin minus low-spin differences $\Delta G$, $\Delta S$, $\Delta V$, the transition temperature shifts as $dT_{1/2}/dp=\Delta V/\Delta S$ for any $W$. The program finds the equilibrium by global minimisation over $y$ and asserts, against finite differences, this slope for $W=0$, 3000 and 6000 J/mol, the fixed-fraction slope $\Delta V/(\Delta S-R\ln[y/(1-y)])$, and the local slope when $\Delta V$ falls with pressure. It asserts the state counts 1 and 15 by enumerating determinants, the harmonic entropy against explicit Boltzmann sums, and the octahedron volume against a convex hull. For the barocaloric effect it asserts the entropy formula against $-\partial G/\partial T$, the Maxwell route including the lattice term $-\alpha Vp$, the width $(4RT-2W)/\Delta S$ and small-pressure response, the first-order jump $m\Delta S$ with $m=\tanh(Wm/2RT)$, the bound $R\ln(1+e^{\Delta S/R})$ and the area rule. With round model parameters the output gives $\Delta S=51$ J/(mol K) at 250 K and, for $\Delta V=8$ cm³/mol, a slope of 157 K/GPa. At 0.1 GPa the peak spin entropy change is $-5.2$, $-15.1$ and $-45.1$ J/(mol K) for the three values of $W$, the lattice adds $-6.7$ J/(mol K), and the area between 100 and 600 K stays close to $p\Delta V=800$ J/mol.

## Check in Python

```python
# Spin crossover under pressure, mean-field regular-solution model (per mole):
#   G - G_LS = y*dG(T,p) + W*y*(1-y) + R*T*[y ln y + (1-y) ln(1-y)]
# y: high-spin (HS) fraction, W: cooperativity, dG = G_HS - G_LS, dS, dV likewise.
# Under test: dT_half/dp = dV/dS for any W; at fixed y it is dV/(dS - R ln(y/(1-y)));
# barocaloric change dS_bc = dS*(y_p - y_0) + change of mixing entropy - alpha*V*p;
# its Maxwell form, bound, small-p slope -dV*dS/(4RT-2W), jump m*dS, area ~ p*dV.
# Units: J/mol, J/(mol K), cm^3/mol, K, GPa, cm^-1; cm^3/mol * GPa = 1000 J/mol.
import numpy as np
from itertools import combinations, product
from scipy.constants import R, h, c, k, N_A
from scipy.optimize import minimize_scalar, brentq
from scipy.special import expit
from scipy.spatial import ConvexHull

T0, g_hs, dV, M, rho, alpha, kappa = 250.0, 5, 8.0, 500.0, 1.5, 2e-4, 4.0
r_ls, r_hs = 2.0, 2.2
nu_ls = np.array([400.0]*6 + [200.0]*9)
nu_hs = np.array([250.0]*6 + [150.0]*9)
Ws, V0 = (0.0, 3000.0, 6000.0), M/rho

def x_of(nu, T): return h*c*100*nu/(k*T)
def f_vib(nu, T): return R*T*np.sum(np.log(2*np.sinh(x_of(nu, T)/2)))
def s_vib(nu, T):
    x = x_of(nu, T)
    return R*np.sum(x/np.expm1(x) - np.log1p(-np.exp(-x)))
def delta_S(T): return R*np.log(g_hs) + s_vib(nu_hs, T) - s_vib(nu_ls, T)
E0 = R*T0*np.log(g_hs) - f_vib(nu_hs, T0) + f_vib(nu_ls, T0)  # fixes T_half(0) = T0
def delta_G(T, p, kap=0.0):
    return (E0 + 1e3*(p*dV - kap*p*p/2) - R*T*np.log(g_hs)
            + f_vib(nu_hs, T) - f_vib(nu_ls, T))
def s_mix(u): return R*(expit(u)*np.logaddexp(0, -u) + expit(-u)*np.logaddexp(0, u))
grid = np.linspace(-30, 30, 601)
def equilibrium(T, p, W, kap=0.0):
    """global minimum of G over u = ln(y/(1-y)); returns u, G - G_LS"""
    d = delta_G(T, p, kap)
    G = lambda u: expit(u)*d + W*expit(u)*expit(-u) - T*s_mix(u)
    v = G(grid)
    idx = np.where((v[1:-1] < v[:-2]) & (v[1:-1] <= v[2:]))[0] + 1
    res = [minimize_scalar(G, bounds=(grid[i-1], grid[i+1]), method='bounded',
                           options={'xatol': 1e-10}) for i in idx]
    best = min(res, key=lambda r: r.fun)
    return best.x, best.fun
def frac(T, p, W): return expit(equilibrium(T, p, W)[0])
def T_at(y, p, W, kap=0.0):
    lo, hi = 100.0, 600.0
    for _ in range(40):
        mid = (lo + hi)/2
        if expit(equilibrium(mid, p, W, kap)[0]) < y: lo = mid
        else: hi = mid
    return (lo + hi)/2
def slope_fd(y, p, W, kap=0.0, dp=0.005):
    return (T_at(y, p+dp, W, kap) - T_at(y, p-dp, W, kap))/(2*dp)
def S_formula(T, p, W):
    u = equilibrium(T, p, W)[0]
    return expit(u)*delta_S(T) + s_mix(u)
def S_fd(T, p, W, s=0.01):
    return -(equilibrium(T+s, p, W)[1] - equilibrium(T-s, p, W)[1])/(2*s)
def gauss(f, a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (b-a)/2*sum(wi*f((a+b)/2 + (b-a)/2*xi) for xi, wi in zip(x, w))
def close(a, b, rel): return abs(a-b) <= rel*abs(b)
def out(label, val, unit): print(f"{label} = {val} {unit}")

# degeneracies: orbitals 0-2 t2g, 3-4 eg; spin +1/-1 (twice m_s)
dets = list(combinations(product(range(5), (1, -1)), 6))
def count(nt, ms2): return sum(1 for d in dets if sum(o < 3 for o, s in d) == nt
                               and sum(s for o, s in d) == ms2)
n_ls, n_hs = count(6, 0), 5*(count(4, 4) - count(4, 6))
assert n_ls == 1 and n_hs == 15 and 5*count(3, 4) == 10
# harmonic entropy against -sum p ln p
def s_sum(nu, T):
    tot, n = 0.0, np.arange(200)
    for x in x_of(nu, T):
        lp = -n*x - np.log(np.exp(-n*x).sum())
        tot -= R*np.sum(np.exp(lp)*lp)
    return tot
for nu in (nu_ls, nu_hs): assert close(s_vib(nu, T0), s_sum(nu, T0), 1e-10)
# geometric bracket for dV
A3 = N_A*1e-24
octa = lambda r: ConvexHull(np.vstack([r*np.eye(3), -r*np.eye(3)])).volume
dV_oct = 4/3*(r_hs**3 - r_ls**3)*A3
assert close(dV_oct, (octa(r_hs) - octa(r_ls))*A3, 1e-10)
Rm = (3*V0/A3/(4*np.pi))**(1/3)
dV_sph = 4*np.pi/3*((Rm + r_hs - r_ls)**3 - Rm**3)*A3
assert dV_oct < dV < dV_sph

dS = delta_S(T0); slope = 1e3*dV/dS
print(f"inputs: T_half(0) = {T0:.0f} K, g_HS = {g_hs}, dV = {dV:.0f} cm^3/mol")
print(f"modes: 6 x {nu_ls[0]:.0f}->{nu_hs[0]:.0f}, 9 x {nu_ls[-1]:.0f}->{nu_hs[-1]:.0f} cm^-1")
print(f"M = {M:.0f} g/mol, density = {rho} g/cm^3, alpha = {alpha} 1/K")
print(f"bonds {r_ls}->{r_hs} Angstrom, kappa = {kappa:.0f} cm^3/(mol GPa)")
print(f"states: LS {n_ls}, HS quintet {n_hs}")
out("kT at T_half", f"{k*T0/(h*c*100):.1f}", "cm^-1")
print(f"R ln5 = {R*np.log(5):.2f}, R ln15 = {R*np.log(n_hs):.2f} J/(mol K)")
for nu in (400.0, 250.0, 200.0, 150.0):
    print(f"mode {nu:.0f} cm^-1: x = {x_of(nu, T0):.3f}, S/R = {s_vib(np.array([nu]), T0)/R:.4f}")
s_st = s_vib(nu_hs[:6], T0) - s_vib(nu_ls[:6], T0)
s_be = s_vib(nu_hs[6:], T0) - s_vib(nu_ls[6:], T0)
print(f"dS_vib: stretch {s_st:.2f} + bend {s_be:.2f} = {s_st+s_be:.2f} J/(mol K)")
print(f"dS(T_half) = {dS:.2f} J/(mol K) = {1e3*dS/M:.1f} J/(kg K)")
out("dH = T_half*dS", f"{T0*dS:.0f}", "J/mol")
print(f"V = {V0:.1f} cm^3/mol, dV/V = {100*dV/V0:.1f} %, dV = {dV/A3:.1f} Angstrom^3/molecule")
print(f"octahedron dV = {dV_oct:.2f} cm^3/mol -> {1e3*dV_oct/dS:.0f} K/GPa")
print(f"sphere radius {Rm:.2f} Angstrom, dV = {dV_sph:.1f} cm^3/mol -> {1e3*dV_sph/dS:.0f} K/GPa")
out("dV/dS", f"{slope:.2f}", "K/GPa")
for W in Ws:
    s = slope_fd(0.5, 0.0, W)
    assert close(s, slope, 1e-4)
    out(f"numerical dT_half/dp, W = {W:.0f} J/mol", f"{s:.2f}", "K/GPa")
print(f"dV for 100 and 200 K/GPa = {0.1*dS:.1f}, {0.2*dS:.1f} cm^3/mol")
for v in (6, 8, 10):
    print(f"dV = {v} cm^3/mol, dS = 50/60/70 J/(mol K): "
          + "/".join(f"{1e3*v/s:.0f}" for s in (50, 60, 70)) + " K/GPa")
for y in (0.1, 0.9):
    Ty = T_at(y, 0.0, Ws[1]); sy = 1e3*dV/(delta_S(Ty) - R*np.log(y/(1-y)))
    assert close(slope_fd(y, 0.0, Ws[1]), sy, 1e-4) and not close(sy, slope, 0.1)
    print(f"W = {Ws[1]:.0f} J/mol, y = {y}: T = {Ty:.1f} K, slope = {sy:.1f} K/GPa")
Th = {p: brentq(delta_G, 100, 600, args=(p,), xtol=1e-11) for p in (0.1, 0.5)}
for p in Th:
    assert abs(T_at(0.5, p, Ws[2]) - Th[p]) < 1e-5
    print(f"p = {p} GPa: T_half = {Th[p]:.2f} K, linear {T0+slope*p:.2f} K, shift {slope*p:.2f} K")
Tk = T_at(0.5, 0.5, Ws[1], kappa); sk = 1e3*(dV - kappa*0.5)/delta_S(Tk)
assert close(slope_fd(0.5, 0.5, Ws[1], kappa), sk, 1e-4)
print(f"with kappa, p = 0.5 GPa: T_half = {Tk:.2f} K, local slope = {sk:.1f} K/GPa")

out("critical W = 2RT_half", f"{2*R*T0:.0f}", "J/mol")
for W in Ws[:2]:
    w = (4*R*T0 - 2*W)/dS; resp = -dS*slope/w
    assert close((frac(T0+0.1, 0, W) - frac(T0-0.1, 0, W))/0.2, 1/w, 1e-3)
    assert close((S_fd(T0, 1e-3, W) - S_fd(T0, -1e-3, W))/2e-3, resp, 1e-3)
    print(f"W = {W:.0f} J/mol: width = {w:.1f} K, dS/dp = {resp:.1f} J/(mol K GPa)")
m = brentq(lambda z: z - np.tanh(Ws[2]*z/(2*R*T0)), 1e-3, 1)
jump = S_fd(T0+1e-3, 0, Ws[2], 2e-4) - S_fd(T0-1e-3, 0, Ws[2], 2e-4)
assert close(jump, m*dS, 1e-4)
assert abs(frac(T0+1e-4, 0, Ws[2]) - frac(T0-1e-4, 0, Ws[2]) - m) < 1e-5
print(f"W = {Ws[2]:.0f} J/mol: m = {m:.4f}, entropy jump = {m*dS:.2f} J/(mol K)")

for W in Ws:
    for T, p in ((230.0, 0.0), (260.0, 0.1), (300.0, 0.5)):
        assert abs(S_formula(T, p, W) - S_fd(T, p, W)) < 1e-4
bound = lambda T: R*np.logaddexp(0, delta_S(T)/R)
top = minimize_scalar(lambda u: -(expit(u)*dS + s_mix(u)), bounds=(-20, 20), method='bounded')
assert abs(-top.fun - bound(T0)) < 1e-6
out("bound R ln(1+exp(dS/R)) at T_half", f"{bound(T0):.2f}", "J/(mol K)")

# Maxwell route, including the thermal expansion of the lattice
T, p, W = 260.0, 0.1, Ws[1]
vol = lambda t, q: V0*(1 + alpha*(t - T0)) + dV*frac(t, q, W)
maxwell = -1e3*gauss(lambda q: (vol(T+0.1, q) - vol(T-0.1, q))/0.2, 0, p, 8)
lattice = -1e3*alpha*V0*p
spin = S_formula(T, p, W) - S_formula(T, 0, W)
assert close(maxwell, spin + lattice, 1e-3)
u0, u1 = equilibrium(T, 0, W)[0], equilibrium(T, p, W)[0]
print(f"W = {W:.0f} J/mol, T = {T:.0f} K, p = {p} GPa: y0 = {expit(u0):.4f}, yp = {expit(u1):.4f}")
print(f"  dS(T) = {delta_S(T):.2f}, mixing change = {s_mix(u1)-s_mix(u0):.2f} J/(mol K)")
print(f"  spin {spin:.2f} + lattice {lattice:.2f} = {spin+lattice:.2f}; Maxwell {maxwell:.2f} J/(mol K)")
print(f"  lattice {1e3*lattice/M:.1f}, total {1e3*(spin+lattice)/M:.1f} J/(kg K)")

Ts = np.concatenate([np.arange(200.5, 400, 1.0), [T0+1e-4] + [t-1e-4 for t in Th.values()]])
peak = {}
for W in Ws:
    S0 = np.array([S_formula(t, 0, W) for t in Ts])
    for p in Th:
        d = np.array([S_formula(t, p, W) for t in Ts]) - S0
        assert all(-x < bound(t) for x, t in zip(d, Ts))
        i = np.argmin(d); peak[W, p] = -d[i]/delta_S(Ts[i])
        print(f"peak W={W:.0f} J/mol p={p} GPa: {d[i]:.1f} J/(mol K) = {1e3*d[i]/M:.0f} J/(kg K)"
              f", T~{Ts[i]:.0f} K, {100*peak[W, p]:.0f} % of dS(T)")
assert peak[Ws[0], 0.1] < 0.15 < peak[Ws[1], 0.1] < peak[Ws[2], 0.1] < peak[Ws[2], 0.5]
assert peak[Ws[2], 0.5] > 0.9

p = 0.1; edges = [100.0, 200.0, T0, Th[p], 320.0, 400.0, 600.0]
out("p*dV at 0.1 GPa", f"{1e3*p*dV:.0f}", f"J/mol = {1e6*p*dV/M:.0f} J/kg")
for W in Ws:
    area = -sum(gauss(lambda t: S_formula(t, p, W) - S_formula(t, 0, W), a, b, 16)
                for a, b in zip(edges, edges[1:]))
    rhs = 1e3*dV*gauss(lambda q: frac(600.0, q, W) - frac(100.0, q, W), 0, p, 6)
    assert close(area, rhs, 1e-4) and close(area, 1e3*p*dV, 0.05)
    out(f"area 100-600 K, W = {W:.0f} J/mol", f"{area:.1f}", "J/mol")
print("PASS")
```

Output:

```
inputs: T_half(0) = 250 K, g_HS = 5, dV = 8 cm^3/mol
modes: 6 x 400->250, 9 x 200->150 cm^-1
M = 500 g/mol, density = 1.5 g/cm^3, alpha = 0.0002 1/K
bonds 2.0->2.2 Angstrom, kappa = 4 cm^3/(mol GPa)
states: LS 1, HS quintet 15
kT at T_half = 173.8 cm^-1
R ln5 = 13.38, R ln15 = 22.52 J/(mol K)
mode 400 cm^-1: x = 2.302, S/R = 0.3614
mode 250 cm^-1: x = 1.439, S/R = 0.7182
mode 200 cm^-1: x = 1.151, S/R = 0.9128
mode 150 cm^-1: x = 0.863, S/R = 1.1775
dS_vib: stretch 17.80 + bend 19.81 = 37.61 J/(mol K)
dS(T_half) = 50.99 J/(mol K) = 102.0 J/(kg K)
dH = T_half*dS = 12749 J/mol
V = 333.3 cm^3/mol, dV/V = 2.4 %, dV = 13.3 Angstrom^3/molecule
octahedron dV = 2.13 cm^3/mol -> 42 K/GPa
sphere radius 5.09 Angstrom, dV = 40.8 cm^3/mol -> 801 K/GPa
dV/dS = 156.88 K/GPa
numerical dT_half/dp, W = 0 J/mol = 156.88 K/GPa
numerical dT_half/dp, W = 3000 J/mol = 156.88 K/GPa
numerical dT_half/dp, W = 6000 J/mol = 156.88 K/GPa
dV for 100 and 200 K/GPa = 5.1, 10.2 cm^3/mol
dV = 6 cm^3/mol, dS = 50/60/70 J/(mol K): 120/100/86 K/GPa
dV = 8 cm^3/mol, dS = 50/60/70 J/(mol K): 160/133/114 K/GPa
dV = 10 cm^3/mol, dS = 50/60/70 J/(mol K): 200/167/143 K/GPa
W = 3000 J/mol, y = 0.1: T = 218.3 K, slope = 118.8 K/GPa
W = 3000 J/mol, y = 0.9: T = 313.6 K, slope = 227.5 K/GPa
p = 0.1 GPa: T_half = 265.57 K, linear 265.69 K, shift 15.69 K
p = 0.5 GPa: T_half = 326.13 K, linear 328.44 K, shift 78.44 K
with kappa, p = 0.5 GPa: T_half = 316.81 K, local slope = 112.1 K/GPa
critical W = 2RT_half = 4157 J/mol
W = 0 J/mol: width = 163.0 K, dS/dp = -49.1 J/(mol K GPa)
W = 3000 J/mol: width = 45.4 K, dS/dp = -176.3 J/(mol K GPa)
W = 6000 J/mol: m = 0.8354, entropy jump = 42.60 J/(mol K)
bound R ln(1+exp(dS/R)) at T_half = 51.01 J/(mol K)
W = 3000 J/mol, T = 260 K, p = 0.1 GPa: y0 = 0.6704, yp = 0.3963
  dS(T) = 51.48, mixing change = 0.31 J/(mol K)
  spin -13.80 + lattice -6.67 = -20.46; Maxwell -20.46 J/(mol K)
  lattice -13.3, total -40.9 J/(kg K)
peak W=0 J/mol p=0.1 GPa: -5.2 J/(mol K) = -10 J/(kg K), T~236 K, 10 % of dS(T)
peak W=0 J/mol p=0.5 GPa: -22.3 J/(mol K) = -45 J/(kg K), T~264 K, 43 % of dS(T)
peak W=3000 J/mol p=0.1 GPa: -15.1 J/(mol K) = -30 J/(kg K), T~254 K, 29 % of dS(T)
peak W=3000 J/mol p=0.5 GPa: -37.8 J/(mol K) = -76 J/(kg K), T~274 K, 73 % of dS(T)
peak W=6000 J/mol p=0.1 GPa: -45.1 J/(mol K) = -90 J/(kg K), T~250 K, 89 % of dS(T)
peak W=6000 J/mol p=0.5 GPa: -49.0 J/(mol K) = -98 J/(kg K), T~268 K, 94 % of dS(T)
p*dV at 0.1 GPa = 800 J/mol = 1600 J/kg
area 100-600 K, W = 0 J/mol = 782.0 J/mol
area 100-600 K, W = 3000 J/mol = 790.0 J/mol
area 100-600 K, W = 6000 J/mol = 794.5 J/mol
PASS
```
